Comment on an argument that relaxed Stranski-Krastanov islands must contain dislocations

**The argument under review**

The manuscript considers islands that have grown on a thin wetting layer of the same material, the Stranski-Krastanov mode of growth. Its reasoning has three steps.

(i) In a coherent crystal every atomic column of the film continues a column of the substrate, so the film must have the lateral lattice spacing of the substrate.

(ii) The islands have a lateral spacing close to that of their own free crystal.

(iii) Hence the islands are not coherent, and misfit dislocations at their base have relaxed them.

The conclusion follows only if step (i) holds for an island, and it does not. Coherence is a statement about which atoms are neighbours. It fixes the number of columns that cross the interface, but not the distance between them higher up. Step (i) holds for a flat, laterally continuous film, and the manuscript carries it over to a body with side surfaces. The question is how much mismatch such a body can relax while all its bonds stay in place.

**What holds for the flat film**

Let the free lattice constant of the island material exceed that of the substrate by the small fraction ε. I use linear isotropic elasticity with the same constants in film and substrate: Young's modulus E, Poisson's ratio ν, shear modulus μ = E/[2(1+ν)]. Surface stress and intermixing are left out. The axes x and y lie in the interface, and z points upwards.

A flat coherent film has in-plane strain −ε relative to its free lattice. Its top is free, so σ_zz = 0, and by symmetry σ_xx = σ_yy = σ₀. Hooke's law for the x direction gives

−Eε = σ₀ − νσ₀, so σ₀ = −Mε with M = E/(1−ν).

The negative sign means compression. The strain along z is

−2νσ₀/E = 2νε/(1−ν),

and the energy density, half of stress times strain summed over the two in-plane directions, is

w₀ = ½[σ₀(−ε) + σ₀(−ε)] = Mε².

Now add a displacement u, measured from the positions in this film, with strain e. Expanding the quadratic elastic energy about the strained film gives three parts:

W = w₀V + σ₀∫(e_xx + e_yy) dV + Q[e].

V is the film volume. The linear term contains the film's initial stress and so extends over the film alone. Q is the ordinary positive elastic energy of the strain e in film and substrate together.

At each height the linear term can be turned into an integral along the outline of the film:

∫(∂u_x/∂x + ∂u_y/∂y) dx dy = ∮ u·n dl,

where n is the outward normal within the horizontal plane. For a continuous film on a substrate much thicker than the film, the outline lies far away, where u vanishes. (A thin free substrate would stretch and bend, and relax a fraction of the energy of the order of the thickness ratio.) The linear term is then zero, Q can only raise the energy, and the flat film has no coherent way to relax. To this extent step (i) is right.

**What changes in an island**

An island has an outline at a finite distance, and its side surface is free to move. Since σ₀ is negative, an outward displacement u·n > 0 lowers the energy in first order, while Q costs energy only in second order. Some relaxation therefore occurs, and no bond has to be broken for it. The wetting layer beneath is continuous, so its own linear term vanishes as before.

This can be checked atom by atom in a simple cubic crystal with equal springs k to first and second neighbours and lattice constant a. A bond of length l along the unit vector n stretches by l n·e·n. The first neighbours contribute, per cell,

½ka²(e_xx² + e_yy² + e_zz²).

The two diagonals in the xy plane stretch by (a/√2)(e_xx + e_yy ± γ_xy), where γ_xy is the shear angle, and together contribute

½ka²[(e_xx + e_yy)² + γ_xy²].

Adding the other two planes and dividing by a³ gives C₁₁ = 3k/a and C₁₂ = C₄₄ = k/a. Since C₁₁ − C₁₂ = 2C₄₄, the crystal is isotropic, with ν = C₁₂/(C₁₁+C₁₂) = 1/4, μ = k/a and E = 2μ(1+ν) = 2.5k/a.

With the atoms held in the positions of the flat film, the net force on every free atom of a continuous film vanishes to rounding error, including atoms in the top layer. In a stepped pyramid it vanishes on every atom that has all its neighbours, while the largest force on atoms with missing neighbours is 3.2 kaε. Missing neighbours above do not suffice, as the continuous film shows; the film has to end sideways.

**Energy and strain measure the same relaxation**

Let R be the net energy gained, with the cost in the substrate included, divided by the energy w₀V of the island material in the flat film. Write the linear term as −G and multiply the equilibrium displacement by a number s:

W(s) = w₀V − sG + s²Q.

Equilibrium at s = 1 requires −G + 2Q = 0, so Q = G/2 and the gain is G − Q = G/2. With G = Mε∫(e_xx + e_yy) dV this gives

R = G/(2Mε²V) = ⟨e_xx + e_yy⟩/(2ε),

where the average runs over the island. The relaxed fraction of the energy equals the mean relaxed fraction of the mismatch. It cannot exceed one, because the remaining elastic energy cannot be negative.

R depends on the shape of the island but not on its size. If all lengths and displacements are multiplied by the same factor, the strains stay the same, and every term of W grows with the volume.

**A lower bound for a pyramid**

The true displacement minimizes W, so any permitted displacement gives a lower bound on R. Take a square pyramid with base side L and height H, and at first hold everything below it rigid. Let each horizontal section expand uniformly by a fraction g(z):

u_x = x g(z), u_y = y g(z), u_z = −[2ν/(1−ν)]∫₀^z g(z′) dz′, with g(0) = 0.

No atom of the base moves, so the interface stays coherent. The strains are e_xx = e_yy = g and e_zz = −2νg/(1−ν). The added σ_zz is proportional to (1−ν)e_zz + ν(e_xx+e_yy) = 0. The two in-plane stresses are then Mg each, and their energy density is ½(Mg·g + Mg·g) = Mg².

Because g changes with height, there is also shear, γ_xz = xg′ and γ_yz = yg′, with energy density ½μ(x²+y²)g′². Over a square of side ℓ the integrals of x² and of y² are ℓ⁴/12 each, so a section contributes μℓ⁴g′²/12. The energy change is

W − w₀V = ∫₀^H ℓ²[−2Mεg + Mg² + μℓ²g′²/12] dz.

The first term is the push of the sides, the second the cost of straining the section, and the third the cost of expanding one section more than the section below it.

Let ζ = H − z be the distance below the apex, so that ℓ = Lζ/H, and let q = ε − g be the mismatch still unrelaxed. Then g² − 2εg = q² − ε² and g′² = q′², and

W − w₀V = (ML²/H²)∫₀^H [ζ²(q² − ε²) + κζ⁴q′²] dζ, κ = μL²/(12MH²).

Change q by a small η(ζ) with η(H) = 0, since q = ε is fixed at the base. The first-order change of the integral is

2∫₀^H [ζ²qη + κζ⁴q′η′] dζ = 2∫₀^H η[ζ²q − κ(ζ⁴q′)′] dζ.

The boundary term 2κζ⁴q′η of the partial integration vanishes at the base because η = 0, and at the apex because of the factor ζ⁴. The result must be zero for every η:

κ(ζ⁴q′)′ = ζ²q.

Inserting q ∝ ζ^s gives ζ⁴q′ ∝ sζ^(s+3), whose derivative is s(s+3)ζ^(s+2), so κs(s+3) = 1. One root is positive; call it p. The other is −3−p and would make the energy infinite at the apex. With q(H) = ε,

g = ε[1 − (ζ/H)^p].

The integral is quadratic in q with positive coefficients, so this is its minimum. The argument that the gain is half the linear term also holds within this family, because a multiple of a permitted g is permitted. Hence

R ≥ ∫ζ²g dζ / (ε∫ζ² dζ) = 1 − [H³/(p+3)]/[H³/3] = p/(p+3).

With μ/M = (1−ν)/[2(1+ν)], the condition κp(p+3) = 1 reads

p(p+3) = 24(1+ν)H²/[(1−ν)L²].

If the substrate and wetting layer may deform as well, the minimum is sought among more displacements and can only be lower. The bound therefore survives for a deformable substrate.

For a flat pyramid p is small, p² can be dropped beside 3p, and the bound becomes

p/3 ≈ (8/3)(1+ν)H²/[(1−ν)L²].

It vanishes as H/L → 0, in keeping with the flat film, but faster than the true relaxation does. The sides of a flat island push on a deformable substrate with a force per length of order MεH, which strains it by an amount of order εH/L over the width L. The true R therefore falls in proportion to H/L, and for flat islands the bound lies far below it. For a tall pyramid p is large and the bound approaches one.

**A second case: vertical walls**

For a block with constant ℓ = L the same energy is minimized by

λ²g″ = g − ε, λ² = μL²/(12M) = (1−ν)L²/[24(1+ν)].

At the base g(0) = 0. At the top g is not prescribed, so the boundary term of the partial integration requires g′(H) = 0. The solution is

g = ε[1 − cosh((H−z)/λ)/cosh(H/λ)].

Its average over the height gives

R ≥ 1 − (λ/H) tanh(H/λ).

For ν = 1/4, λ = L/√40, about one sixth of the width. In this trial motion the grip of the substrate fades over a fraction of the island's width. Step (i) of the manuscript would need it to persist to any height.

**How much is relaxed in the model crystal**

For ν = 1/4 the pyramid condition is p(p+3) = 40(H/L)². At H/L = 1/2 the right side is 10, so p = 2 and R ≥ 2/5. The table sets the bound beside the complete relaxation of the spring crystal, in which every atom moves freely except those on the clamped outer faces of the substrate, and no bond is changed.

H/L = 1/4: bound 0.185, full relaxation 0.50
H/L = 1/2: bound 0.400, full relaxation 0.67
H/L = 1: bound 0.625, full relaxation 0.82

The full values are for a base 16 atoms wide, with the island set directly on the substrate; a wetting layer with the same elastic constants would act as part of the substrate. The flattest pyramid then has only four layers, so its value of 0.50 should not be read as the large-size limit. When the crystal is restricted to the trial motion on a rigid substrate, its relaxed fraction, extrapolated to large size, agrees with p/(p+3) within the tested margin of 0.01 for all three shapes. The formula is thus right for its own problem and cautious for the real one. For H/L = 1/2 the gap remains in the large-size limit (0.668 against 0.400), so there it comes from what the trial forbids: deformation of the substrate, and bending or uneven stretching of the sections. Their separate shares were not computed.

For a concrete scale take round model parameters: ε = 0.04, a = 0.3 nm and E = 10¹² erg/cm³ (100 GPa). Then M = E/0.75 = 1.33×10¹² erg/cm³ and

w₀ = 1.33×10¹² × 0.04² = 2.13×10⁹ erg/cm³,

which is 0.036 eV per atom. A pyramid with H/L = 1/2 and a base of 24 atoms (7.2 nm) stores 85.3 eV if its atoms are held in film positions. This energy counts only the bonds present in the stepped crystal, and it takes the place of w₀V in the fractions below. After coherent relaxation 28.3 eV remain, substrate included, so

R = (85.3 − 28.3)/85.3 = 0.67.

Bases of 8 and 16 atoms give 0.675 and 0.670, so size hardly matters. The mean relaxed mismatch is 0.72, 0.69 and 0.68 for the three sizes. Extrapolated to large size, the energy and strain fractions are 0.668 and 0.667, as the identity for R requires. Moving the clamped faces further out raises R of the smallest island from 0.675 to 0.682. The clamped box grows in proportion to the island, so a shift of this size applies to every base and to the extrapolated limits; these are reliable to about 0.01, which is small beside the gap to the bound.

The relaxation is uneven. Measured from edge to edge, the lowest layer of the 24-atom island has relaxed 41% of its mismatch, the seventh of the twelve layers 96%, and the top layer 100%. An observer who measured the spacing in the upper half would find nearly the free lattice constant, which is the evidence used in step (ii), in a crystal without a dislocation. This holds for a pyramid as steep as H/L = 1/2. In a much flatter island, where R is only of order H/L, most of the volume keeps most of its mismatch. The layers of flatter islands were not examined, and the relaxation depends on the shape, so a measured spacing has to be compared with the relaxation expected for the measured shape.

**When a dislocation does pay**

It does not follow that islands are always coherent. Let the right half of the island slip outwards over the interface by one lattice step b = a. The atoms there find new partners in registry, and an edge dislocation runs along the middle of the base. In linear elasticity the relaxed displacement is a sum of a part proportional to ε and a part proportional to b, so the relaxed energy is quadratic in both:

W = Aε² − Bεb + Cb².

Aε² is the coherent energy. B is positive because the slip goes the way the compressed island pushes. The dislocation lowers the energy only if Bεb > Cb², that is, if

ε > ε_c = bC/B.

Both coefficients depend on size. Bεb is the work of the island's stress on the slipped area; the stress is independent of size and the area grows as L², so B ∝ L². The strain at distance r from the dislocation line is of order b/r, and its energy density of order μb²/r². Integrating over a cross-section, with area element proportional to r dr, gives a logarithm of L over the core size, and the line has length L. Hence C grows as L times a slowly rising logarithm, and ε_c falls as this logarithm divided by L, somewhat more slowly than 1/L.

In the spring crystal the slip is entered as a shift b in the preferred offset of the bonds that cross the slipped area, without reassigning these bonds to the new partners. How far this linear approximation shifts the thresholds was not computed. It gives ε_c = 0.158, 0.094 and 0.070 for bases of 8, 16 and 24 atoms. All lie above ε = 0.04, so within this approximation the coherent state lies below the state with this central dislocation in each case. For the largest base the energies are 28.3 eV without and 55.7 eV with the dislocation. The total misfit along this base is 24 × 0.04a = 0.96a, while the threshold corresponds to 24 × 0.0695a = 1.67a. In this approximation a misfit of one whole lattice step is therefore not yet enough to pay for this dislocation.

The two terms can be recovered from these numbers. The excess energy is Cb²(1 − ε/ε_c), so for 24 atoms

Cb² = (55.7 − 28.3)/(1 − 0.04/0.0695) ≈ 65 eV, Bεb = Cb²ε/ε_c ≈ 65 × 0.04/0.0695 ≈ 37 eV.

The same steps give Cb² ≈ 16 and 39 eV and Bεb ≈ 4 and 16 eV for the two smaller bases. Bεb thus grows close to L², and Cb² somewhat faster than L, as argued. Continuing both trends, they become equal at ε = 0.04 for a base of very roughly 50 atoms, or 15 nm. This is an extrapolation. It rests on the unchanged bond partners and on harmonic springs even in the dislocation core, where they are a poor description. Dislocations near the island's edge were not compared and may become favourable earlier. Nor does a lower energy tell how quickly a dislocation can enter.

**Consequence for the manuscript's account of island formation**

The manuscript also credits dislocations with the energy gain that makes islands form. Coherent relaxation already supplies such a gain. Compare a pyramid with the same material spread in the flat film, and assume one surface energy γ per area for all surfaces. The four side faces have total area L²√(1+4H²/L²) and cover a base of area L², so with V = L²H/3 the energy change is

ΔW = γL²[√(1+4H²/L²) − 1] − R w₀L²H/3.

At fixed shape the first term grows as L² and the second as L³. Above some size the coherent island has a lower energy than the flat film. Whether it is then still small enough to stay coherent depends on γ, the mismatch and the shape, and has to be checked for the material in question.

**Recommendation**

Step (iii) should be withdrawn. A relaxed lattice spacing does not by itself distinguish a coherent island from a dislocated one, since a sufficiently steep coherent island can show it too. The distinction lies in the count of lattice planes: if, in both lateral directions, each plane of the island continues through the wetting layer into a plane of the substrate, with none added or lost on the way, the island is coherent. The authors should make this count before they assign the relaxation to dislocations. The computed forces, strains and relaxed energies quoted here are listed in the numerical output; the other numbers follow from them or from the formulas above.

Table of computed values

```
mismatch eps = 0.04, Poisson ratio = 0.25
lattice constant = 0.3 nm
Young modulus = 1.00e+12 erg/cm^3 = 100 GPa
biaxial modulus M = 1.333e+12 erg/cm^3
flat-film stress size = 5.333e+10 erg/cm^3
flat-film energy density = 2.133e+09 erg/cm^3
flat-film energy per atom = 0.0360 eV
largest force, continuous film = 5.6e-17 k a eps
largest force, fully bonded atoms = 5.6e-17 k a eps
largest force, island surface atoms = 3.171 k a eps
shape: p, bound p/(p+3), restricted lattice limit, full (16 wide)
  H/L=1/4: 0.679, 0.185, 0.184, 0.502
  H/L=1/2: 2.000, 0.400, 0.400, 0.670
  H/L=1: 5.000, 0.625, 0.625, 0.822
half-height pyramids, base in atoms and nm:
  base 8 atoms = 2.4 nm
    relaxed energy fraction = 0.675
    mean relaxed mismatch fraction = 0.720
    energy held in film positions = 3.32 eV
    energy relaxed, coherent = 1.08 eV
    energy relaxed, one dislocation = 12.75 eV
    threshold mismatch for dislocation = 0.1581
    threshold mismatch times base = 1.265 a
  base 16 atoms = 4.8 nm
    relaxed energy fraction = 0.670
    mean relaxed mismatch fraction = 0.692
    energy held in film positions = 25.63 eV
    energy relaxed, coherent = 8.46 eV
    energy relaxed, one dislocation = 30.75 eV
    threshold mismatch for dislocation = 0.0943
    threshold mismatch times base = 1.509 a
  base 24 atoms = 7.2 nm
    relaxed energy fraction = 0.669
    mean relaxed mismatch fraction = 0.683
    energy held in film positions = 85.32 eV
    energy relaxed, coherent = 28.27 eV
    energy relaxed, one dislocation = 55.72 eV
    threshold mismatch for dislocation = 0.0695
    threshold mismatch times base = 1.667 a
large-size limit, energy fraction = 0.668
large-size limit, mean mismatch fraction = 0.667
8 wide, larger substrate box: fraction = 0.682
24 wide: relaxed mismatch fraction by layer, bottom/middle/top
  0.412 / 0.959 / 1.004
```
